**Rotatory strengths that sum to zero, and rotation from circular dichroism**

The program tests that the rotatory strengths $R_n=\operatorname{Im}(\boldsymbol\mu_{0n}\cdot\mathbf m_{n0})$ from a given state sum to zero, and that the rotation $\phi$ and ellipticity $\theta$ of a dilute isotropic fluid are linked by dispersion integrals. Here $\boldsymbol\mu$ and $\mathbf m$ are the electric and magnetic dipole operators, and the model is an electron in a chiral well. It asserts the zero sum for each axis from the ground state, and the zero total from an excited state and for two repelling electrons, within stated numerical tolerances. It also asserts that the mirror-image well has the opposite chiral response at a sample frequency. The response obtained by propagation after a magnetic kick must agree with the sum over states and with both integrals for $\phi$, and the inverse integral must return $\theta$. A separate solution of Maxwell's equations in Cartesian components must give the same rotation, ellipticity and index difference. In the output, the positive strengths from the ground state add up to +0.029866 au and the negative ones to −0.029866 au. With only the bands below 0.6 hartree, the first integral returns the rotation of those bands, while the second is shifted by the predicted −0.02417 degree/mm at 0.2 hartree.

## Verification by program

```python
"""
Result under test
  R_n = Im( <0|mu|n> . <n|m|0> ) sums to zero over all states n, and
  rotation phi and ellipticity theta of a dilute isotropic fluid obey
    phi(w)   =  (2 w^2/pi) P int_0^inf theta(v) / (v (v^2 - w^2)) dv
    phi(w)   =  (2/pi)     P int_0^inf v theta(v) / (v^2 - w^2) dv
    theta(w) = -(2 w/pi)   P int_0^inf phi(v) / (v^2 - w^2) dv
  where the second form needs the zero sum of the R_n.
Symbols (Hartree atomic units)
  mu = -sum r, m = -(1/2) sum r x p : electric and magnetic dipole
  g(z) = (2/3) sum_n R_n z/(w_n^2 - z^2), z = w + i*eta : chiral response
  phi + i theta = 4 pi N w g / c^2 per length, N = number density
Model: electron in the well sum_a (1/2) f_a^2 x_a^2 + A x y z exp(-b r^2).
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

WELL = (0.3, 0.4, 0.5)        # oscillator frequencies, hartree
TWIST = 0.1                   # A, hartree / bohr^3
RANGE = 0.1                   # b, 1 / bohr^2
REPULSION, REACH = 0.2, 2.0   # u exp(-r12^2/d^2): hartree, bohr
ETA = 0.02                    # damping, hartree
DENSITY = 1e-5                # molecules / bohr^3
C = 1 / const.fine_structure
BOHR = const.physical_constants["Bohr radius"][0]
MM = 1e-3 / BOHR              # one millimetre in bohr
SCALE = 4 * np.pi * DENSITY / C**2 * MM * 180 / np.pi   # to degree/mm
X = np.linspace(-20, 20, 801)
DX = X[1] - X[0]


def axis_matrices(freq, size):
    """One-dimensional oscillator matrices and the basis functions on X."""
    phi = np.zeros((size, X.size))
    phi[0] = (freq / np.pi) ** 0.25 * np.exp(-freq * X**2 / 2)
    for n in range(size - 1):
        phi[n + 1] = np.sqrt(2 * freq / (n + 1)) * X * phi[n]
        if n > 0:
            phi[n + 1] -= np.sqrt(n / (n + 1)) * phi[n - 1]
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    mats = {
        "energy": np.diag(freq * (np.arange(size) + 0.5)),
        "q": (lower + lower.T) / np.sqrt(2 * freq),
        "p": 1j * np.sqrt(freq / 2) * (lower.T - lower),
        "twist": (phi * X * np.exp(-RANGE * X**2)) @ phi.T * DX,
    }
    return mats, phi


def build(electrons, index, twist, repulsion=None):
    """Hamiltonian and dipole matrices in a basis cut by total quanta."""
    eye = np.eye(electrons[0][0]["q"].shape[0])

    def lift(parts):
        out = 1.0
        for a in range(3):
            out = out * parts.get(a, eye)[np.ix_(index[a], index[a])]
        return out

    ham, dip, mag = 0.0, [0.0] * 3, [0.0] * 3
    for ax in electrons:
        ham = ham + twist * lift({a: ax[a]["twist"] for a in range(3)})
        for a in range(3):
            b, c = (a + 1) % 3, (a + 2) % 3
            ham = ham + lift({a: ax[a]["energy"]})
            dip[a] = dip[a] - lift({a: ax[a]["q"]})
            mag[a] = mag[a] - 0.5 * (lift({b: ax[b]["q"], c: ax[c]["p"]})
                                     - lift({c: ax[c]["q"], b: ax[b]["p"]}))
    if repulsion is not None:
        ham = ham + REPULSION * lift(dict(enumerate(repulsion)))
    return ham, dip, mag


def one_electron(top, twist=TWIST):
    axes = [axis_matrices(f, top + 1)[0] for f in WELL]
    index = np.array([s for s in product(range(top + 1), repeat=3)
                      if sum(s) <= top]).T
    return build([axes], index, twist)


def two_electrons(top):
    size = top + 1
    eye = np.eye(size)
    first, second, repulsion = [], [], []
    kernel = np.exp(-((X[:, None] - X[None, :]) / REACH) ** 2)
    for f in WELL:
        mats, phi = axis_matrices(f, size)
        first.append({k: np.kron(v, eye) for k, v in mats.items()})
        second.append({k: np.kron(eye, v) for k, v in mats.items()})
        pair = (phi[:, None, :] * phi[None, :, :]).reshape(size**2, -1) * DX
        block = (pair @ kernel @ pair.T).reshape((size,) * 4)
        repulsion.append(block.transpose(0, 2, 1, 3).reshape(size**2, -1))
    quanta = np.array([s for s in product(range(size), repeat=6)
                       if sum(s) <= top]).T
    index = [quanta[2 * a] * size + quanta[2 * a + 1] for a in range(3)]
    return build([first, second], index, TWIST, repulsion)


def transitions(model, start=0):
    """Transition energies, R_n for each axis, and |mu_0n|^2."""
    ham, dip, mag = model
    energy, vec = np.linalg.eigh(ham)
    psi = vec[:, start]
    strength, dipole2 = [], 0.0
    for a in range(3):
        mu_0n = np.conj(vec.T @ (dip[a] @ psi))
        m_n0 = vec.T @ (mag[a] @ psi)
        strength.append(np.imag(mu_0n * m_n0))
        dipole2 = dipole2 + np.abs(mu_0n) ** 2
    return energy - energy[start], np.array(strength), dipole2


def chiral_response(z, omega, strength):
    z = np.asarray(z, dtype=complex)[..., None]
    return 2 / 3 * np.sum(strength * z / (omega**2 - z**2), axis=-1)


print("well frequencies (hartree):", *WELL)
print(f"A = {TWIST} hartree/bohr^3, b = {RANGE} bohr^-2")
print(f"damping eta = {ETA} hartree, density N = {DENSITY:.0e} bohr^-3")

# Sum rule for one electron: convergence with the basis, then each axis.
for top in (4, 6, 8, 10):
    model = one_electron(top)
    omega, by_axis, dipole2 = transitions(model)
    R = by_axis.sum(axis=0)
    print(f"quanta <= {top:2d}: {R.size:3d} states, sum R = {R.sum():10.2e} au")
total = np.abs(R).sum()
assert np.all(np.abs(by_axis.sum(axis=1)) < 1e-4 * total)
print("strongest transitions: energy (hartree), axis, R (au)")
for n in sorted(np.argsort(-np.abs(R))[:8]):
    axis = "xyz"[np.argmax(np.abs(by_axis[:, n]))]
    print(f"  {omega[n]:.5f}  {axis}  {R[n]:+.6f}")
print(f"sum of positive R = {R[R > 0].sum():+.6f} au")
print(f"sum of negative R = {R[R < 0].sum():+.6f} au")
to_cgs = (const.e * BOHR * const.c * 1e3
          * const.e * const.hbar / const.m_e * 1e3 / 1e-40)
big = R[np.argmax(np.abs(R))]
print(f"largest |R|: {big:+.6f} au = {big * to_cgs:+.3f} x 1e-40 cgs")

# Mirror image: the chiral response changes sign.
w_mir, r_mir, _ = transitions(one_electron(10, -TWIST))
g_here = chiral_response(0.2 + 1j * ETA, omega, R)
g_mirror = chiral_response(0.2 + 1j * ETA, w_mir, r_mir.sum(axis=0))
assert abs(g_here + g_mirror) < 1e-8 * abs(g_here)

# Excited initial state: the upward strengths balance the downward one.
_, r_exc, _ = transitions(model, start=1)
r_exc = r_exc.sum(axis=0)
downward, upward = r_exc[0], r_exc[1:].sum()
assert abs(r_exc.sum()) < 1e-3 * np.abs(r_exc).sum()
assert abs(downward + R[1]) < 1e-10
assert abs(upward + downward) < 1e-2 * abs(downward)
print(f"from first excited state: downward R = {downward:+.6f} au")
print(f"  upward sum = {upward:+.6f}, total = {r_exc.sum():.1e} au")
print(f"  sum |R| = {np.abs(r_exc).sum():.6f} au")

# Two repelling electrons.
_, r_two, _ = transitions(two_electrons(6))
r_two = r_two.sum(axis=0)
assert abs(r_two.sum()) < 1e-2 * np.abs(r_two).sum()
print(f"two electrons, u = {REPULSION} hartree, d = {REACH} bohr:")
print(f"  {r_two.size} states, sum |R| = {np.abs(r_two).sum():.6f} au,"
      f" sum R = {r_two.sum():.1e} au")

# Response after a magnetic kick, by propagation without a sum over states.
ham, dip, mag = model
e_all, v_all = np.linalg.eigh(ham)
ground, e_ground = v_all[:, 0], e_all[0]
dt, steps = 0.1, 7000
propagator = expm(-1j * (ham - e_ground * np.eye(len(ham))) * dt)
change = np.array([1j * (mag[a] @ ground) for a in range(3)]).T
probe = np.array([dip[a] @ ground for a in range(3)]).T
signal = np.zeros(steps + 1)
for k in range(steps + 1):
    signal[k] = 2 / 3 * np.real(np.sum(probe * change))
    change = propagator @ change
time = dt * np.arange(steps + 1)
assert abs(signal[0]) < 1e-4 * np.abs(signal).max()
print(f"kick response at t = 0: {signal[0]:.1e} au,"
      f" largest later: {np.abs(signal).max():.5f} au")
simpson = np.ones(steps + 1)
simpson[1:-1:2], simpson[2:-1:2] = 4, 2
simpson *= dt / 3

# Dispersion integrals on a grid that straddles the pole symmetrically.
h = 0.002
grid = (np.arange(10000) + 0.5) * h


def pole_integral(samples, w):
    return 2 / np.pi * h * np.sum(samples / (grid**2 - w**2))


def spectrum(w, strength):
    return SCALE * w * chiral_response(w + 1j * ETA, omega, strength)


curve = spectrum(grid, R)
points = np.array([0.1, 0.2, 0.3, 0.4, 0.5, 0.6, 0.7, 0.8])
direct = spectrum(points, R)
size = np.abs(direct).max()
print("w (hartree); all else in degree/mm: phi from propagation,")
print("  phi by 1st form, phi by 2nd form, theta, theta from phi")
for w, value in zip(points, direct):
    wave = np.exp((1j * w - ETA) * time)
    kicked = SCALE * w * (-1j) * np.sum(simpson * wave * signal)
    form1 = w**2 * pole_integral(curve.imag / grid, w)
    form2 = pole_integral(curve.imag * grid, w)
    back = -w * pole_integral(curve.real, w)
    assert abs(kicked - value) < 2e-4 * size
    assert abs(form1 - kicked.real) < 3e-4 * size
    assert abs(form2 - kicked.real) < 3e-4 * size
    assert abs(back - kicked.imag) < 3e-4 * size
    print(f"  {w:.1f} {kicked.real:+.5f} {form1:+.5f} {form2:+.5f}"
          f" {value.imag:+.5f} {back:+.5f}")
area = h * np.sum(curve.imag / grid)
area_abs = h * np.sum(np.abs(curve.imag) / grid)
assert abs(area) < 1e-3 * area_abs
print(f"integral of theta/w = {area:.1e} degree/mm,"
      f" of |theta|/w = {area_abs:.5f} degree/mm")

# Spectrum cut off after the lowest bands: only the first form survives.
cut = 0.6
part = np.where(omega < cut, R, 0.0)
part_curve = spectrum(grid, part)
w = 0.2
part_phi = spectrum(w, part).real
part1 = w**2 * pole_integral(part_curve.imag / grid, w)
part2 = pole_integral(part_curve.imag * grid, w)
offset = 2 / 3 * SCALE * part.sum()
assert abs(part1 - part_phi) < 3e-3 * abs(offset)
assert abs(part2 - part_phi - offset) < 3e-3 * abs(offset)
print(f"bands below {cut} hartree only: sum R = {part.sum():+.6f} au")
print(f"  at w = {w} hartree, phi = {part_phi:+.5f} degree/mm")
print(f"  1st form {part1:+.5f}, 2nd form {part2:+.5f} degree/mm")
print(f"  predicted error of 2nd form {offset:+.5f} degree/mm")

# Maxwell's equations in Cartesian components for x-polarized light.
w = 0.5
z = w + 1j * ETA
g = chiral_response(z, omega, R)
alpha = 2 / 3 * np.sum(omega * dipole2 / (omega**2 - z**2))
permittivity = 1 + 4 * np.pi * DENSITY * alpha
s = -4j * np.pi * DENSITY * g / C
turn = np.array([[0, -1], [1, 0]])
system = 1j * w / C * np.block([[-s * turn, -turn],
                                [(permittivity - s * s) * turn, -s * turn]])
rate, mode = np.linalg.eig(system)
forward = rate.imag > 0
rate, mode = rate[forward], mode[:2, forward]
assert rate.size == 2
path = 0.1                                        # millimetre
amount = np.linalg.solve(mode, np.array([1.0, 0.0]))
ex, ey = mode @ (amount * np.exp((rate - rate.mean()) * path * MM))
cross = np.conj(ex) * ey
azimuth = -0.5 * np.arctan2(2 * cross.real, abs(ex) ** 2 - abs(ey) ** 2)
ellipse = -0.5 * np.arcsin(2 * cross.imag / (abs(ex) ** 2 + abs(ey) ** 2))
field = (azimuth + 1j * ellipse) * 180 / np.pi / path
formula = spectrum(w, R)
assert abs(field - formula) < 1e-4 * abs(formula)
index_gap = 8 * np.pi * DENSITY * g / C
gap_found = abs(rate[0] - rate[1]) * C / w
assert abs(gap_found - abs(index_gap)) < 1e-4 * abs(index_gap)
print(f"Maxwell solution at w = {w} hartree, path {path} mm:")
print(f"  |n_L - n_R| = {gap_found:.4e}, formula {abs(index_gap):.4e}")
print(f"  phi = {field.real:+.5f}, theta = {field.imag:+.5f} degree/mm")

print("all good")
```

Running it gives:

```
well frequencies (hartree): 0.3 0.4 0.5
A = 0.1 hartree/bohr^3, b = 0.1 bohr^-2
damping eta = 0.02 hartree, density N = 1e-05 bohr^-3
quanta <=  4:  35 states, sum R =   4.94e-07 au
quanta <=  6:  84 states, sum R =  -3.22e-07 au
quanta <=  8: 165 states, sum R =  -5.48e-08 au
quanta <= 10: 286 states, sum R =  -5.96e-09 au
strongest transitions: energy (hartree), axis, R (au)
  0.29580  x  -0.003080
  0.39305  y  +0.012158
  0.48644  z  -0.014082
  0.70268  z  +0.013893
  0.79053  y  -0.011479
  0.87486  x  +0.002173
  0.90747  x  +0.000600
  1.00291  y  -0.000773
sum of positive R = +0.029866 au
sum of negative R = -0.029866 au
largest |R|: -0.014082 au = -6.639 x 1e-40 cgs
from first excited state: downward R = +0.003080 au
  upward sum = -0.003080, total = 5.3e-08 au
  sum |R| = 0.585282 au
two electrons, u = 0.2 hartree, d = 2.0 bohr:
  924 states, sum |R| = 0.144449 au, sum R = -8.3e-07 au
kick response at t = 0: 4.0e-09 au, largest later: 0.03489 au
w (hartree); all else in degree/mm: phi from propagation,
  phi by 1st form, phi by 2nd form, theta, theta from phi
  0.1 -0.00020 -0.00020 -0.00020 -0.00007 -0.00007
  0.2 -0.00262 -0.00262 -0.00262 -0.00138 -0.00138
  0.3 +0.07008 +0.07008 +0.07008 -0.09256 -0.09256
  0.4 -0.28297 -0.28297 -0.28297 +0.48576 +0.48576
  0.5 +0.32305 +0.32305 +0.32305 -0.55411 -0.55411
  0.6 +0.22038 +0.22038 +0.22038 +0.00518 +0.00518
  0.7 +0.03068 +0.03068 +0.03068 +1.10458 +1.10458
  0.8 +0.26467 +0.26467 +0.26467 -0.83900 -0.83900
integral of theta/w = -4.5e-08 degree/mm, of |theta|/w = 0.29911 degree/mm
bands below 0.6 hartree only: sum R = -0.005005 au
  at w = 0.2 hartree, phi = -0.00541 degree/mm
  1st form -0.00541, 2nd form -0.02957 degree/mm
  predicted error of 2nd form -0.02417 degree/mm
Maxwell solution at w = 0.5 hartree, path 0.1 mm:
  |n_L - n_R| = 3.2472e-07, formula 3.2472e-07
  phi = +0.32305, theta = -0.55411 degree/mm
all good
```
